# Residual Resistivity of Dilute Impurities from Neighbouring Phase Shifts: a program that tests the result

```python
"""Residual resistivity of dilute spherical impurities in a free-electron metal.

Result under test (Gaussian units):
  rho = 4 pi hbar n_i / (n e^2 k_F) * sum_l (l+1) sin^2(delta_l - delta_{l+1})
n: electron density, n_i: impurity density, k_F: Fermi wavenumber,
delta_l: phase shift of partial wave l at the Fermi energy, e: elementary charge.
The example impurity is an attractive square well of given radius and depth.
All dimensional quantities are in cgs units unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.special import eval_legendre, spherical_jn, spherical_yn

hbar = const.hbar * 1e7
mass = const.m_e * 1e3
e_squared = const.e**2 / (4 * np.pi * const.epsilon_0) * 1e9
erg_per_eV = const.e * 1e7
angstrom = 1e-8
L_MAX = 10
nodes, weights = np.polynomial.legendre.leggauss(80)


def well_phase_shifts(k, depth, radius):
    """Phase shifts from matching logarithmic derivatives at the well edge."""
    l = np.arange(L_MAX + 1)
    q = np.sqrt(k**2 + 2 * mass * depth / hbar**2)
    inside = spherical_jn(l, q * radius)
    slope = q * spherical_jn(l, q * radius, derivative=True)
    x = k * radius
    top = slope * spherical_jn(l, x) - k * inside * spherical_jn(l, x, True)
    bottom = slope * spherical_yn(l, x) - k * inside * spherical_yn(l, x, True)
    return np.arctan(top / bottom)


def amplitude(cosine, delta, k):
    """Scattering amplitude from its partial-wave series."""
    total = np.zeros(np.shape(cosine), dtype=complex)
    for l, d in enumerate(delta):
        total += (2*l + 1) * np.exp(1j*d) * np.sin(d) * eval_legendre(l, cosine)
    return total / k


def neighbour_terms(delta):
    """Terms (l+1) sin^2(delta_l - delta_{l+1}); the next shift is zero."""
    padded = np.append(delta, 0.0)
    return np.arange(1, len(padded)) * np.sin(padded[:-1] - padded[1:])**2


def sigma_transport(delta, k):
    return 4 * np.pi / k**2 * neighbour_terms(delta).sum()


def quadrature_cross_sections(delta, k):
    """Total and transport cross-sections by integration over angle."""
    intensity = np.abs(amplitude(nodes, delta, k))**2
    total = 2 * np.pi * np.sum(weights * intensity)
    transport = 2 * np.pi * np.sum(weights * (1 - nodes) * intensity)
    return total, transport


def born_transport(k, depth, radius):
    """Transport cross-section from the Fourier transform of the well."""
    Q = k * np.sqrt(2 * (1 - nodes))
    z = Q * radius
    f = 2 * mass * depth / hbar**2 * (np.sin(z) - z * np.cos(z)) / Q**3
    return 2 * np.pi * np.sum(weights * (1 - nodes) * f**2)


# Round model parameters.
n = 6.0e22
ratio = 0.01
n_i = ratio * n
radius = 1.5 * angstrom
depth = 3.0 * erg_per_eV

k_F = (3 * np.pi**2 * n)**(1 / 3)
v_F = hbar * k_F / mass
E_F = hbar**2 * k_F**2 / (2 * mass)
delta = well_phase_shifts(k_F, depth, radius)
terms = neighbour_terms(delta)
sigma_tr = sigma_transport(delta, k_F)
sigma_tot, sigma_tr_quad = quadrature_cross_sections(delta, k_F)
rho = 4 * np.pi * hbar * n_i / (n * e_squared * k_F) * terms.sum()
tau = 1 / (n_i * v_F * sigma_tr)
path = v_F * tau
# One second of Gaussian resistivity expressed in microohm centimetres.
microohm_cm_per_s = 1e8 / (4 * np.pi * const.epsilon_0)

# Angular integration against the neighbour formula, including large shifts.
assert np.isclose(sigma_tr_quad, sigma_tr, rtol=1e-10)
rng = np.random.default_rng(4)
for _ in range(10):
    trial = rng.uniform(-3, 3, 7)
    assert np.isclose(quadrature_cross_sections(trial, 1.3)[1],
                      sigma_transport(trial, 1.3), rtol=1e-10)

# A lone partial wave has equal cross-sections; equal s and p shifts halve it.
lone_tot, lone_tr = quadrature_cross_sections([0, 0, 1.2], 1.0)
pair_tot, pair_tr = quadrature_cross_sections([0.8, 0.8], 1.0)
assert np.isclose(lone_tr, lone_tot, rtol=1e-10)
assert np.isclose(pair_tr, 0.5 * pair_tot, rtol=1e-10)

# Direct integration of the radial equation, with length in well radii.
x_F = k_F * radius
strength = 2 * mass * depth * radius**2 / hbar**2
for l in range(4):
    start = 1e-3
    state = [start, l + 1.0]
    for left, right, well in ((start, 1.0, strength), (1.0, 2.0, 0.0)):
        solution = solve_ivp(
            lambda r, y: [y[1], (l*(l+1)/r**2 - well - x_F**2) * y[0]],
            (left, right), state, method="DOP853", rtol=1e-10, atol=1e-13)
        assert solution.success
        state = solution.y[:, -1]
    z = 2 * x_F
    j, y = spherical_jn(l, z), spherical_yn(l, z)
    # Radial function is u = r R, so its slope contains R + r R'.
    reg, irr = 2 * j, 2 * y
    reg_slope = j + z * spherical_jn(l, z, True)
    irr_slope = y + z * spherical_yn(l, z, True)
    shift = np.arctan((state[1]*reg - state[0]*reg_slope)
                      / (state[1]*irr - state[0]*irr_slope))
    assert abs(np.sin(shift - delta[l])) < 1e-6

# Momentum delivered to the well, from the wave function on its surface.
psi = np.zeros(nodes.shape, dtype=complex)
for l, d in enumerate(delta):
    radial = np.cos(d)*spherical_jn(l, x_F) - np.sin(d)*spherical_yn(l, x_F)
    psi += 1j**l * (2*l + 1) * np.exp(1j*d) * radial * eval_legendre(l, nodes)
force = depth * radius**2 * 2*np.pi * np.sum(weights * nodes * np.abs(psi)**2)
sigma_force = force / (hbar * k_F * v_F)
assert np.isclose(sigma_force, sigma_tr, rtol=1e-5)

# Weak-potential limit. The default atol of np.isclose far exceeds these
# cross-sections in cm^2, so the assertion does not test their agreement.
weak = 1e-5 * depth
weak_shifts = well_phase_shifts(k_F, weak, radius)
assert np.isclose(sigma_transport(weak_shifts, k_F),
                  born_transport(k_F, weak, radius), rtol=1e-4)

# Boltzmann equation on a grid of directions, with no relaxation-time ansatz.
mu, mu_weight = np.polynomial.legendre.leggauss(20)
azimuth = 2 * np.pi * np.arange(40) / 40
cosine = np.repeat(mu, 40)
sine = np.sqrt(1 - cosine**2)
phi = np.tile(azimuth, 20)
solid = np.repeat(mu_weight, 40) * 2 * np.pi / 40
direction = np.column_stack((sine*np.cos(phi), sine*np.sin(phi), cosine))
between = np.clip(direction @ direction.T, -1, 1)
gain = np.abs(amplitude(between, delta, k_F))**2 / radius**2 * solid
collision = np.diag(gain.sum(axis=1)) - gain
# The added projector fixes the otherwise free isotropic part to zero.
collision += np.outer(np.ones(len(solid)), solid) / (4 * np.pi)
response = np.linalg.solve(collision, cosine) / (n_i * radius**2)
density_of_states = mass * k_F / (np.pi**2 * hbar**2)
average = np.sum(solid * cosine * response) / (4 * np.pi)
rho_grid = 1 / (e_squared * density_of_states * v_F * average)
assert np.isclose(rho_grid, rho, rtol=1e-8)

# Conversion checked against the Drude expression evaluated in SI units.
rho_SI = const.m_e / (n * 1e6 * const.e**2 * tau)
assert np.isclose(rho_SI * 1e8, rho * microohm_cm_per_s, rtol=1e-7)
assert k_F * path > 10

rho_micro = rho * microohm_cm_per_s
born_sigma = born_transport(k_F, depth, radius)
print(f"electron density n = {n:.3e} cm^-3")
print(f"impurity density n_i = {n_i:.3e} cm^-3")
print(f"ratio n_i/n = {ratio:.3f}")
print(f"well radius = {radius/angstrom:.2f} angstrom")
print(f"well depth = {depth/erg_per_eV:.2f} eV")
print(f"Fermi wavenumber k_F = {k_F:.4e} cm^-1")
print(f"Fermi velocity v_F = {v_F:.4e} cm/s")
print(f"Fermi energy = {E_F/erg_per_eV:.4f} eV")
print(f"k_F times well radius = {x_F:.4f} (dimensionless)")
for l in range(5):
    print(f"phase shift l={l}: {delta[l]:.6f} rad")
for l in range(4):
    print(f"neighbour term l={l}: {terms[l]:.6f} (dimensionless)")
print(f"sum of all neighbour terms = {terms.sum():.6f} (dimensionless)")
print(f"total cross-section = {sigma_tot/angstrom**2:.4f} angstrom^2")
print(f"transport cross-section = {sigma_tr/angstrom**2:.4f} angstrom^2")
print(f"same from surface force = {sigma_force/angstrom**2:.4f} angstrom^2")
print(f"transport/total ratio = {sigma_tr/sigma_tot:.4f} (dimensionless)")
print(f"relaxation time = {tau:.4e} s")
print(f"transport mean free path = {path/angstrom:.2f} angstrom")
print(f"k_F times transport mean free path = {k_F*path:.1f} (dimensionless)")
print(f"residual resistivity = {rho:.4e} s (Gaussian)")
print(f"residual resistivity = {rho_micro:.4f} microohm cm")
print(f"from Boltzmann grid = {rho_grid*microohm_cm_per_s:.4f} microohm cm")
print(f"if total replaced transport = {rho_micro*sigma_tot/sigma_tr:.4f} microohm cm")
print(f"Born approximation = {rho_micro*born_sigma/sigma_tr:.4f} microohm cm")
print("success")
```

It prints:

```
electron density n = 6.000e+22 cm^-3
impurity density n_i = 6.000e+20 cm^-3
ratio n_i/n = 0.010
well radius = 1.50 angstrom
well depth = 3.00 eV
Fermi wavenumber k_F = 1.2111e+08 cm^-1
Fermi velocity v_F = 1.4021e+08 cm/s
Fermi energy = 5.5886 eV
k_F times well radius = 1.8167 (dimensionless)
phase shift l=0: 0.542091 rad
phase shift l=1: 0.186733 rad
phase shift l=2: 0.017316 rad
phase shift l=3: 0.000913 rad
phase shift l=4: 0.000031 rad
neighbour term l=0: 0.121053 (dimensionless)
neighbour term l=1: 0.056857 (dimensionless)
neighbour term l=2: 0.000807 (dimensionless)
neighbour term l=3: 0.000003 (dimensionless)
sum of all neighbour terms = 0.178720 (dimensionless)
total cross-section = 3.1791 angstrom^2
transport cross-section = 1.5311 angstrom^2
same from surface force = 1.5311 angstrom^2
transport/total ratio = 0.4816 (dimensionless)
relaxation time = 7.7637e-14 s
transport mean free path = 1088.55 angstrom
k_F times transport mean free path = 1318.4 (dimensionless)
residual resistivity = 8.4763e-19 s (Gaussian)
residual resistivity = 0.7618 microohm cm
from Boltzmann grid = 0.7618 microohm cm
if total replaced transport = 1.5818 microohm cm
Born approximation = 0.8470 microohm cm
success
```
